# The Addition Theorem for Wigner Rotation Functions and Its Legendre Case

Two rotations about the same axis combine by adding their angles. With $\hbar=1$ and $d(\beta)=e^{-i\beta J_y}$, this reads

$$d(\beta_1)\,d(\beta_2)=d(\beta_1+\beta_2),$$

because both exponents contain the same operator. A half-turn about $z$ between the two factors is almost as simple. It reverses $J_y$, so $d(\beta_1)e^{-i\pi J_z}=e^{-i\pi J_z}d(-\beta_1)$, and

$$d(\beta_1)\,e^{-i\pi J_z}\,d(\beta_2)=e^{-i\pi J_z}\,d(\beta_2-\beta_1).$$

The polar angles add in the first case and subtract in the second. For an intermediate turn $\gamma$ about $z$ the resultant polar angle must lie between these extremes, and rotations about $z$ appear on both sides of it:

$$d(\beta_1)\,e^{-i\gamma J_z}\,d(\beta_2)=e^{-i\phi J_z}\,d(\beta)\,e^{-i\psi J_z}. \tag{1}$$

The task is to find $\beta,\phi,\psi$ and to show that (1) holds, sign included, for integer and half-integer $j$.

The rotations are active, and the states $|jm\rangle$ have the standard phases, for which $J_\pm=J_x\pm iJ_y$ have real non-negative matrix elements. Then $-iJ_y=-(J_+-J_-)/2$ is a real matrix, and so are the rotation functions $d^j_{mm'}(\beta)=\langle jm|e^{-i\beta J_y}|jm'\rangle$. Since $J_z$ is diagonal, the matrix element of (1) is

$$\sum_{k=-j}^{j}d^j_{mk}(\beta_1)\,e^{-ik\gamma}\,d^j_{km'}(\beta_2)=e^{-im\phi}\,d^j_{mm'}(\beta)\,e^{-im'\psi}. \tag{2}$$

I take $0<\beta_1,\beta_2<\pi$ and, at first, $-\pi<\gamma<\pi$; the resultant has $0\le\beta\le\pi$ and $\phi,\psi$ in $(-\pi,\pi]$.

The angles follow from the way these operators turn the vector $\mathbf J$. Let $J_i(\gamma)=e^{i\gamma J_z}J_ie^{-i\gamma J_z}$. Differentiation and the commutators $[J_z,J_x]=iJ_y$, $[J_z,J_y]=-iJ_x$ give

$$\frac{dJ_x(\gamma)}{d\gamma}=-J_y(\gamma),\qquad \frac{dJ_y(\gamma)}{d\gamma}=J_x(\gamma).$$

The solution is $J_x(\gamma)=J_x\cos\gamma-J_y\sin\gamma$ and $J_y(\gamma)=J_x\sin\gamma+J_y\cos\gamma$, with $J_z$ unchanged. The coefficients form the ordinary rotation matrix $R_z(\gamma)$. In the same way $e^{i\beta J_y}J_ie^{-i\beta J_y}$ gives $R_y(\beta)$, which takes the unit vector $\hat z$ to $(\sin\beta,0,\cos\beta)$. For a product $U=U_1U_2$,

$$U^\dagger\mathbf J\,U=U_2^\dagger(R_1\mathbf J)U_2=R_1R_2\,\mathbf J,$$

since the numbers in $R_1$ pass through $U_2$. The order of factors is preserved, and (1) requires

$$R\equiv R_y(\beta_1)R_z(\gamma)R_y(\beta_2)=R_z(\phi)R_y(\beta)R_z(\psi). \tag{3}$$

Such angles exist for every rotation $R$. Choose $\beta,\phi$ as the polar and azimuthal angles of $R\hat z$. Then $[R_z(\phi)R_y(\beta)]^{-1}R$ leaves $\hat z$ fixed, so it is a rotation about $z$, by an angle called $\psi$.

Now mark three points on the unit sphere,

$$A=\hat z,\qquad B=R_y(\beta_1)\hat z,\qquad C=R\hat z .$$

To read the triangle at each vertex, rotate that vertex to the pole; this changes no distance or angle. With $A$ at the pole, $B$ has polar angle $\beta_1$ and azimuth $0$, while $C$ has polar angle $\beta$ and azimuth $\phi$.

To bring $B$ to the pole, apply $R_y(-\beta_1)$. Then $A$ becomes $(-\sin\beta_1,0,\cos\beta_1)$, with polar angle $\beta_1$ and azimuth $\pi$. The point $C$ becomes $R_z(\gamma)R_y(\beta_2)\hat z$, with polar angle $\beta_2$ and azimuth $\gamma$.

To bring $C$ to the pole, apply $R^{-1}$. From the right side of (3), $A$ becomes $R_z(-\psi)R_y(-\beta)\hat z$, with polar angle $\beta$ and azimuth $\pi-\psi$. From the left side, $B$ becomes $R_y(-\beta_2)R_z(-\gamma)\hat z=R_y(-\beta_2)\hat z$, with polar angle $\beta_2$ and azimuth $\pi$.

The sides are therefore $AB=\beta_1$, $BC=\beta_2$, $CA=\beta$. For $0<\gamma<\pi$ the interior angles are $\phi$ at $A$, $\pi-\gamma$ at $B$ and $\psi$ at $C$; the signs of $\phi$ and $\psi$ are confirmed by (5) below.

Two unit vectors with polar angles $a,b$ and azimuth difference $\delta$ have scalar product $\cos a\cos b+\sin a\sin b\cos\delta$. This is the cosine rule for a spherical triangle. Applied to $A\cdot C$ with $B$ at the pole, where $\cos\delta=\cos(\pi-\gamma)=-\cos\gamma$, it gives

$$\cos\beta=\cos\beta_1\cos\beta_2-\sin\beta_1\sin\beta_2\cos\gamma. \tag{4}$$

The sines come from the triple product $A\cdot(B\times C)$, which is unchanged by rotation and by cyclic permutation. With the first vector at the pole, a triple product equals the sines of the other two polar angles times the sine of the azimuth of the third vector minus that of the second. The three views give

$$\sin\beta_1\sin\beta\sin\phi=\sin\beta_2\sin\beta_1\sin(\pi-\gamma)=\sin\beta\sin\beta_2\sin\psi .$$

Division by $\sin\beta_1$, or by $\sin\beta_2$, yields the signed sine rule

$$\sin\beta\sin\phi=\sin\beta_2\sin\gamma,\qquad \sin\beta\sin\psi=\sin\beta_1\sin\gamma. \tag{5}$$

For $0<\gamma<\pi$ both right sides are positive, so $\phi$ and $\psi$ lie between $0$ and $\pi$, as interior angles must.

A sine alone does not distinguish $\phi$ from $\pi-\phi$. The cosine rule with $A$ at the pole does: $\cos\beta_2=\cos\beta_1\cos\beta+\sin\beta_1\sin\beta\cos\phi$. Solving for the last term and inserting (4),

$$\begin{aligned}\sin\beta\cos\phi&=\frac{\cos\beta_2-\cos^2\beta_1\cos\beta_2+\cos\beta_1\sin\beta_1\sin\beta_2\cos\gamma}{\sin\beta_1}\\&=\sin\beta_1\cos\beta_2+\cos\beta_1\sin\beta_2\cos\gamma,\end{aligned}\tag{6}$$

where $1-\cos^2\beta_1=\sin^2\beta_1$ was used. With $C$ at the pole the same steps apply with $\beta_1$ and $\beta_2$ exchanged:

$$\sin\beta\cos\psi=\cos\beta_1\sin\beta_2+\sin\beta_1\cos\beta_2\cos\gamma. \tag{7}$$

Equations (4)–(7) fix the resultant angles and their quadrants whenever $\sin\beta\ne0$.

Equality of the vector rotations does not yet prove (1), because operators differing by a phase turn $\mathbf J$ identically. Let $U$ and $V$ be the left and right sides of (1) for one value of $j$. From $U^\dagger\mathbf JU=V^\dagger\mathbf JV$, multiplication by $U$ on the left and $V^\dagger$ on the right gives

$$\mathbf J\,(UV^\dagger)=(UV^\dagger)\,\mathbf J .$$

An operator commuting with $J_z$ is diagonal in $m$; commuting also with $J_+$, which links neighbouring states, makes its diagonal elements equal. Hence $U=cV$ with a number $c$. Each exponential has determinant one, since $J_y$ and $J_z$ have zero trace, so $c^{2j+1}=1$ and $c$ has a discrete set of possible values.

In the region $0<\beta_1,\beta_2,\gamma<\pi$, equation (5) keeps $\sin\beta\sin\phi$ positive. The resultant angles then vary continuously, and so does $c$. A continuous quantity with discrete values is constant on this connected region. Let $\gamma\to0$ with $\beta_1+\beta_2<\pi$: then $\beta\to\beta_1+\beta_2$ and $\phi,\psi\to0$, and both sides of (1) become $d(\beta_1+\beta_2)$. Thus $c=1$ throughout the region.

For negative $\gamma$, take the complex conjugate of (2). The functions $d^j$ are real, so conjugation reverses $\gamma,\phi,\psi$ together, in agreement with (4)–(7). The value $\gamma=0$ follows by continuity. When $\beta_1+\beta_2>\pi$ there, the formulas give $\beta=2\pi-\beta_1-\beta_2$ and $\phi=\psi=\pi$: the polar angle has passed the south pole and is measured back along the opposite meridian.

The range of $\gamma$ matters for half-integer spin. Since $e^{-2\pi iJ_z}=(-1)^{2j}$, the replacement $\gamma\to\gamma+2\pi$ multiplies the left side of (1) by $(-1)^{2j}$, whereas $\phi,\psi$ taken from their sines and cosines in $(-\pi,\pi]$ do not change. The value $\gamma=\pi$ follows by continuity from below, where $\phi$ and $\psi$ tend to $0$ or $\pi$ when $\beta_1\ne\beta_2$, so (1) holds for $-\pi<\gamma\le\pi$. Outside this range one therefore reduces $\gamma$ by a multiple of $2\pi$ and keeps one factor $(-1)^{2j}$ for each turn removed. For integer $j$ the factor is one.

Spin one half shows the phases directly. Write $c_i=\cos(\beta_i/2)$ and $s_i=\sin(\beta_i/2)$. In the order $m=\tfrac12,-\tfrac12$,

$$d^{1/2}(\beta_i)=\begin{pmatrix}c_i&-s_i\\ s_i&c_i\end{pmatrix}.$$

The upper left element of (1), and the complex conjugate of the lower left one, are

$$\begin{aligned}\cos\tfrac{\beta}{2}\,e^{-i(\phi+\psi)/2}&=c_1c_2e^{-i\gamma/2}-s_1s_2e^{i\gamma/2},\\ \sin\tfrac{\beta}{2}\,e^{-i(\phi-\psi)/2}&=c_1s_2e^{-i\gamma/2}+s_1c_2e^{i\gamma/2}.\end{aligned}\tag{8}$$

These relations remain useful where the triangle collapses. If $\beta_1+\beta_2=\pi$ and $\gamma=0$, then $\beta=\pi$. The first line vanishes, and the second fixes $\phi-\psi=0$ but not $\phi$ itself. If $\beta_1=\beta_2$ and $\gamma=\pi$, then $\beta=0$. The first line becomes $-i(c_1^2+s_1^2)=-i$, so $\phi+\psi=\pi$ and the resultant is $e^{-i\pi J_z}$. Nothing is wrong with the operators at these points; it is their description by three angles that loses uniqueness.

The first line of (8) also measures how far the triangle is from a flat one. Let $E=\phi+\psi+(\pi-\gamma)-\pi=\phi+\psi-\gamma$ be the excess of its angle sum over $\pi$, for $0<\gamma<\pi$. Multiplying that line by $e^{i\gamma/2}$ gives

$$\cos\tfrac{\beta}{2}\,e^{-iE/2}=c_1c_2-s_1s_2\cos\gamma-i\,s_1s_2\sin\gamma .$$

The ratio of imaginary to real part is $-\tan(E/2)$, so after division by $c_1c_2$

$$\tan\frac E2=\frac{\tan\frac{\beta_1}{2}\tan\frac{\beta_2}{2}\sin\gamma}{1-\tan\frac{\beta_1}{2}\tan\frac{\beta_2}{2}\cos\gamma}. \tag{9}$$

For small $\beta_1,\beta_2$ the leading term is $E\approx\tfrac12\beta_1\beta_2\sin\gamma$, the area of a flat triangle with these two sides and included angle $\pi-\gamma$. In the same limit (4) becomes $\beta^2\approx\beta_1^2+\beta_2^2+2\beta_1\beta_2\cos\gamma$. Small tilts thus add like plane vectors at leading order, and the extra turn about $z$ is of second order in the tilts.

For a finite example take $\beta_1=50^\circ$, $\beta_2=70^\circ$, $\gamma=40^\circ$. Equation (4) gives $\cos\beta=-0.331588$, hence $\beta=109.365^\circ$ and $\sin\beta=0.943424$. This is less than the $120^\circ$ that would result at $\gamma=0$. Equations (5)–(7) give

$$\tan\phi=\frac{0.604023}{0.724711},\qquad \tan\psi=\frac{0.492404}{0.804728}.$$

All four components are positive, so both angles are in the first quadrant: $\phi=39.810^\circ$ and $\psi=31.462^\circ$. The excess is $E=39.810^\circ+31.462^\circ-40^\circ=31.272^\circ$, so the flat-triangle rule $\phi+\psi=\gamma$ would be badly wrong here.

Now take $j=\tfrac32$, $m=\tfrac12$, $m'=\tfrac32$ in (2). The term $k=\tfrac32$ is

$$0.601257\times0.549659\times e^{-i60^\circ}=0.1652-0.2862\,i .$$

With the terms $k=\tfrac12,-\tfrac12,-\tfrac32$ added in that order, the real and imaginary parts are

$$\begin{aligned}0.1652+0.2635-0.2714+0.0265&=0.1838,\\-0.2862-0.0959-0.0988+0.0458&=-0.4351.\end{aligned}$$

On the right side $d^{3/2}_{1/2,3/2}(\beta)=0.472329$, and the phase angle is $\tfrac12\phi+\tfrac32\psi=67.098^\circ$. The product $0.472329\,e^{-i67.098^\circ}$ is again $0.1838-0.4351\,i$. Four interfering paths through the intermediate states $k$ have become one real amplitude and one phase. The numerical output also records a test of the whole matrix identity for seven spins from $\tfrac12$ to $5$ at 25 random sets of angles; the largest deviation of any element was $1.3\times10^{-15}$.

The Legendre formula is the element $m=m'=0$ of (2), which exists for integer $j=l$. To identify the functions in it, let $|\hat n\rangle$ be the state of definite direction $\hat n$, with polar angle $\theta$ and azimuth $\varphi$. It is obtained from the pole as $|\hat n\rangle=e^{-i\varphi J_z}d(\theta)|\hat z\rangle$. At the pole $Y_{lk}(\hat z)=\delta_{k0}\sqrt{(2l+1)/4\pi}$, so one intermediate state survives:

$$\begin{aligned}Y_{lm}(\hat n)=\langle\hat n|lm\rangle&=\sqrt{\tfrac{2l+1}{4\pi}}\;\langle l0|d(\theta)^\dagger e^{i\varphi J_z}|lm\rangle\\&=\sqrt{\tfrac{2l+1}{4\pi}}\;e^{im\varphi}\,d^l_{m0}(\theta).\end{aligned}$$

The last step uses the reality of $d^l$. For $m\ge0$ the spherical harmonic with standard phases is

$$Y_{lm}=\sqrt{\tfrac{2l+1}{4\pi}\tfrac{(l-m)!}{(l+m)!}}\;P_l^m(\cos\theta)\,e^{im\varphi},\qquad P_l^m(x)=(-1)^m(1-x^2)^{m/2}\frac{d^mP_l}{dx^m}.$$

Comparison gives

$$d^l_{m0}(\theta)=\sqrt{\frac{(l-m)!}{(l+m)!}}\;P_l^m(\cos\theta),\qquad d^l_{00}(\theta)=P_l(\cos\theta), \tag{10}$$

and $Y_{l,-m}=(-1)^mY_{lm}^*$ gives $d^l_{-m,0}=(-1)^md^l_{m0}$.

The first factor in (2) has its indices in the other order. Since $d$ is real and unitary, $d^l_{0k}(\beta)=d^l_{k0}(-\beta)$. A half-turn about $z$ reverses $J_y$, so $d(-\beta)=e^{-i\pi J_z}d(\beta)e^{i\pi J_z}$, whose $k0$ element is $(-1)^kd^l_{k0}(\beta)$. Therefore

$$P_l(\cos\beta)=\sum_{k=-l}^{l}(-1)^k\,d^l_{k0}(\beta_1)\,d^l_{k0}(\beta_2)\,e^{-ik\gamma}. \tag{11}$$

The alternating sign has a geometric origin. Seen from vertex $B$, the points $A$ and $C$ have polar angles $\beta_1,\beta_2$ and azimuth difference $\Delta=\pi-\gamma$. With this substitution $e^{-ik\gamma}=(-1)^ke^{ik\Delta}$, and the two signs cancel. The products $d^l_{k0}(\beta_1)d^l_{k0}(\beta_2)$ are equal for $k=m$ and $k=-m$, so these terms combine into a cosine:

$$\begin{aligned}P_l(\cos\beta)={}&P_l(\cos\beta_1)P_l(\cos\beta_2)\\&+2\sum_{m=1}^{l}\frac{(l-m)!}{(l+m)!}P_l^m(\cos\beta_1)P_l^m(\cos\beta_2)\cos m\Delta,\end{aligned}\tag{12}$$

with $\cos\beta=\cos\beta_1\cos\beta_2+\sin\beta_1\sin\beta_2\cos\Delta$. This is the Legendre addition formula for two directions separated by the angle $\beta$. For $l=1$, $P_1^1(\cos\theta)=-\sin\theta$ and the weight is $2\times\tfrac12=1$, so (12) reduces to the cosine rule itself. For coincident directions the left side is $P_l(1)=1$, and (12) states that the column $d^l_{k0}$ has unit length. Averaging over $\Delta$ removes every cosine and leaves $P_l(\cos\beta_1)P_l(\cos\beta_2)$.

In the example $\Delta=140^\circ$. For $l=2$ the terms $m=0,1,2$ give

$$-0.0389-0.3637+0.0675=-0.3351,$$

which agrees with $P_2(\cos\beta)=\tfrac12[3(-0.331588)^2-1]=-0.3351$. The azimuthal average, $-0.0389$, is a small part of the value for this particular orientation.

Formula (12) separates the angles of two particles in their Coulomb repulsion. In atomic units, with $r_<$ and $r_>$ the smaller and larger distances from the origin, the generating function of the Legendre polynomials gives

$$\frac1{r_{12}}=\frac{1}{\sqrt{r_>^2+r_<^2-2r_<r_>\cos\beta}}=\sum_{l=0}^{\infty}\frac{r_<^l}{r_>^{l+1}}P_l(\cos\beta),\qquad r_<<r_> . \tag{13}$$

Because $P_l(\cos\beta)=d^l_{00}(\beta)$ is an element of a unitary matrix, its magnitude is at most one. The terms beyond $l=L$ therefore sum to at most

$$\frac1{r_>}\sum_{l=L+1}^{\infty}\left(\frac{r_<}{r_>}\right)^l=\frac{1}{r_>}\,\frac{(r_</r_>)^{L+1}}{1-r_</r_>} . \tag{14}$$

The bound diverges as the two radii become equal, so it guarantees no useful accuracy there.

Place two point electrons at $0.5$ and $1.0$ angstrom from the origin, with the polar angles and azimuth difference just used. These are chosen positions, and the energy is the electrostatic repulsion alone. The distance is

$$r_{12}=\sqrt{0.25+1+0.331588}=1.257612\ \text{angstrom}.$$

The product of the hartree and the bohr is $14.399645$ eV angstrom, so the direct energy is $14.399645/1.257612=11.44999$ eV, or $0.42078$ hartree.

The separated series starts at $14.400$ eV for $L=0$ and falls to $12.012$ eV for $L=1$, which is $0.562$ eV above the direct value. The $l=2$ term is $10.806-12.012=-1.206$ eV. It overshoots, and the error rises slightly in magnitude, to $0.644$ eV below the direct value. Convergence is thus not monotonic, because the $P_l(\cos\beta)$ vary in sign and size. By $L=8$ the sum is $11.4474$ eV, with an error of $0.0026$ eV, about $0.02$ per cent of the direct energy; the bound (14) allows $0.056$ eV. At $L=16$ the error is below $5\times10^{-7}$ eV, against a bound of $0.00022$ eV. This closeness is an accident of where the series is cut, since the omitted terms nearly cancel: the next term alone, with $P_{17}(\cos\beta)\approx0.070$, is $14.4\times2^{-17}\times0.070\approx8\times10^{-6}$ eV, so the error grows again at $L=17$.

## Computed results

```
beta1, beta2, gamma = 50.0, 70.0, 40.0 deg
cos(beta) = -0.331588, sin(beta) = 0.943424
sin(beta)cos(phi) = 0.724711, sin(beta)sin(phi) = 0.604023
sin(beta)cos(psi) = 0.804728, sin(beta)sin(psi) = 0.492404
phi = 39.8101 deg
beta = 109.3652 deg
psi = 31.4620 deg
j = 3/2, m = 1/2, m' = 3/2: k, d_mk(beta1), d_km'(beta2), term
  k = +1.5: +0.601257, +0.549659, +0.165243 -0.286210 i
  k = +0.5: +0.420691, +0.666624, +0.263530 -0.095917 i
  k = -0.5: -0.618790, +0.466775, -0.271417 -0.098788 i
  k = -1.5: +0.280371, +0.188701, +0.026453 +0.045818 i
sum of terms = +0.183810 -0.435096 i
d_mm'(beta) = +0.472329
m phi + m' psi = 67.0980 deg
right side = +0.183810 -0.435096 i
azimuth difference Delta = 140.0 deg
P_2 term |m| = 0: -0.038867
P_2 term |m| = 1: -0.363692
P_2 term |m| = 2: +0.067486
sum of P_2 terms = -0.335074
P_2(cos beta) direct = -0.335074
r1, r2 = 0.5, 1.0 angstrom
Coulomb constant = 14.399645 eV angstrom
r12 = 1.257612 angstrom
direct energy = 11.449990 eV
direct energy converted = 0.420779 hartree
largest l, partial sum (eV), |error| (eV), bound (eV)
   0: 14.399645, 2.949655, 14.399645
   1: 12.012271, 0.562281, 7.199823
   2: 10.806034, 0.643957, 3.599911
   4: 11.551258, 0.101268, 0.899978
   8: 11.447404, 0.002586, 0.056249
  16: 11.449991, 0.000000, 0.000220
largest deviation in operator identity = 1.3e-15
```
